\section*{Deep-trap depth profiles from capacitance transients with a self-consistent crossing offset}

\section{The form of the answer}

A Schottky diode on n-type material is held at reverse bias $V_R$. Depth $x$ is measured from the metal. The field vanishes in the neutral bulk, so the field lines of a charged layer at depth $x$ end on the metal, and the layer produces a field between $0$ and $x$ alone. If the layer has charge density $qN$ and thickness $dx$, its contribution to the band bending can depend on $qN\,dx$, the permittivity $\varepsilon$ and the single length $x$. Dimensions then require
\begin{equation}
 d\Phi=\kappa\,\frac{q}{\varepsilon}\,N\,x\,dx ,
\end{equation}
with $\kappa$ a pure number.

Let deep traps in a layer at $x_P$ capture electrons. The layer loses positive charge. Since the bias is fixed, the depletion edge $W_0$ must move outward and uncover donors until the lost band bending is restored. Both layers obey the same law, so $\kappa$ cancels. The trap density must therefore follow from a ratio of changes in squared lengths:
\begin{equation}
 N_T(x_P)=-N_{\rm edge}\,\frac{d(W_0^2)}{d(x_P^2)} .
 \label{eq:main}
\end{equation}
The minus sign appears because a deeper $x_P$ means fewer filled traps and a smaller $W_0$.

\section{The charge balance}

The shallow doping $N_D$ is uniform, known and fully ionized. The trap is acceptor-like: neutral when empty, negative when filled. Where it is filled, the net density is $N(x)=N_D-N_T(x)$. Reverse bias is counted positive. A long wait at $V_R$ empties the traps down to a depth $x_R$. A pulse to a smaller bias $V_P$ then refills those beyond $x_P<x_R$, and the bias returns to $V_R$.

With a sharp depletion edge, $\psi''=-q\rho/\varepsilon$, where $q\rho$ is the charge density, and $\psi(W)=\psi'(W)=0$. Multiply by $x$ and integrate by parts:
\begin{equation}
 \int_0^W x\psi''dx=\big[x\psi'\big]_0^W-\int_0^W\psi'dx=\psi(0).
\end{equation}
The band bending $\Phi=-\psi(0)$ is thus $(q/\varepsilon)\int_0^W x\rho\,dx$, so $\kappa=1$. Emptied traps add $N_T$ to $N$. Just after the pulse, and in the final steady state,
\begin{align}
 \frac{\varepsilon\Phi}{q}&=\int_0^{W_0}xN\,dx+\int_0^{x_P}xN_T\,dx,\\
 \frac{\varepsilon\Phi}{q}&=\int_0^{W_\infty}xN\,dx+\int_0^{x_R}xN_T\,dx .
\end{align}
Subtraction gives
\begin{equation}
 \int_{x_P}^{x_R}xN_T\,dx=\int_{W_\infty}^{W_0}xN\,dx .
 \label{eq:balance}
\end{equation}
Nothing here requires $N_T\ll N_D$. Differentiation with respect to pulse height removes $x_R$ and $W_\infty$, which do not depend on the pulse: $-x_PN_T(x_P)\,dx_P=W_0N(W_0)\,dW_0$. This is Eq.~(\ref{eq:main}) with $N_{\rm edge}=N(W_0)$.

For neighbouring pulses $i$ and $i+1$, the same balance gives
\begin{equation}
 N_{T,i}=N_{\rm edge}\frac{A_i}{x_{i+1}^2-x_i^2},\qquad A_i=W_{0,i}^2-W_{0,i+1}^2 ,
 \label{eq:interval}
\end{equation}
where $N_{T,i}$ is the $x$-weighted mean over the interval.

\section{Two pulses by hand}

Take two pulses, to $1.653$ and $1.833$ V, in a diode read at $6$ V. The capacitance width is $W=\varepsilon S/C$, with $S$ the area and $C$ measured at a frequency too high for the trap filling to follow. During the pulses it is $W_P=2551.36$ and $2635.57$ nm. The transients give $A=58310\ {\rm nm}^2$ and $N_{\rm edge}=4.9755\times10^{14}\ {\rm cm}^{-3}$.

Suppose first that traps fill right up to the depletion edge, $x_P=W_P$. Then
\begin{equation}
 x_{i+1}^2-x_i^2=(84.21)(5186.93)=4.368\times10^5\ {\rm nm}^2 ,
\end{equation}
and $N_T=6.64\times10^{13}\ {\rm cm}^{-3}$ at $2593$ nm. The data were synthesized from a known profile, which has only $3.66\times10^{13}$ at $2537$ nm and falls from there. The supposition fails because traps also fill inside the depletion region, where some electrons remain.

\section{Where the trap is half filled}

The filled fraction $f$ obeys $\dot f=c_nn(1-f)-e_nf$, with $n$ the electron density, $c_n$ the capture coefficient and $e_n$ the emission rate. In equilibrium
\begin{equation}
 f=\frac{n}{n+n_1},\qquad n_1=\frac{e_n}{c_n},
\end{equation}
so the crossing $f=\tfrac12$ lies where $n=n_1$.

To locate it, let $u=q\psi/kT$, so that $n=N_De^u$ with $u=0$ in the trap-free bulk. Boltzmann statistics are assumed. Poisson's equation becomes
\begin{equation}
 u''=\frac{e^u-1}{L^2},\qquad L^2=\frac{\varepsilon kT}{q^2N_D}.
\end{equation}
Multiply by $u'$ and integrate from the bulk, where $u=u'=0$:
\begin{equation}
 \tfrac12u'^2=\frac{e^u-u-1}{L^2}\quad\Rightarrow\quad u'\simeq\frac{\sqrt{2(|u|-1)}}{L}\quad(|u|\gg1).
\end{equation}
The metal charge per area has magnitude $\varepsilon(kT/q)u'(0)$, and the band bending in volts is $(kT/q)|u(0)|$. The capacitance per area, $\varepsilon/W$, is the derivative of the first with respect to the second, so
\begin{equation}
 \frac1W=\frac{du'(0)}{d|u(0)|}=\frac{1}{L\sqrt{2(|u(0)|-1)}} .
\end{equation}
Therefore $W=L\sqrt{2(|u(0)|-1)}$ and $u'(0)=W/L^2$. Where electrons are negligible $u''=-1/L^2$, which gives $u'(x)=(W-x)/L^2$. At the crossing $|u|=\ln(N_D/n_1)$. Equating the two expressions for $u'$ there yields the offset
\begin{equation}
 \lambda=W_P-x_P=L\sqrt{2\left[\ln(N_D/n_1)-1\right]} .
 \label{eq:lambda}
\end{equation}
The $-1$ is the effect of the electron tail at the depletion edge.

In the example $L=115.6$ nm and $\ln(N_D/n_1)=12.677$, so $\lambda\simeq115.6\times4.833\simeq559$ nm. A numerical Poisson--Boltzmann solution for uniform doping gives $558.85$ nm. Without the $-1$ the formula would give $582$ nm.

Shift both widths of the two-pulse example by $558.85$ nm. The crossings become $1992.51$ and $2076.72$ nm, so $x_{i+1}^2-x_i^2=(84.21)(4069.23)=3.427\times10^5\ {\rm nm}^2$ and $N_T=8.47\times10^{13}\ {\rm cm}^{-3}$. The position is now nearly right, but the value exceeds the highest density anywhere in the true profile, $8.207\times10^{13}$.

\section{The offset depends on the unknown}

Filled traps lower the net density between $x_P$ and $W_P$, which weakens the band curvature and lengthens the offset. In this region $-u''=N/(N_DL^2)$. Two integrations inward from the edge give a band bending
\begin{equation}
 \frac{1}{N_DL^2}\int_{x_P}^{W_P}(s-x_P)N(s)\,ds .
\end{equation}
For uniform $N$ this is $\lambda^2N/(2N_DL^2)$, which by Eq.~(\ref{eq:lambda}), applied with $N$ as the doping, equals $\ln(N/n_1)-1$. If $N$ varies slowly over $L$, the tail correction can be taken from its local value at the edge. To leading order in the gradients,
\begin{equation}
 \int_{x_P}^{W_P}(s-x_P)N(s)\,ds=L^2N_D\left[\ln\frac{N(W_P)}{n_1}-1\right].
 \label{eq:cross}
\end{equation}

Equations (\ref{eq:interval}) and (\ref{eq:cross}) are solved in turn until they agree. With the full set of pulses, the two crossings settle at $1960.98$ and $2050.22$ nm. The offsets are $590$ and $585$ nm, longer than $559$ nm as expected. They also differ from each other, which widens the interval from $84.21$ to $89.24$ nm. Now
\begin{equation}
 N_T=4.9755\times10^{14}\,\frac{58310}{(89.24)(4011.20)}=8.10\times10^{13}\ {\rm cm}^{-3}
\end{equation}
at $2006$ nm, where the true value is $8.19\times10^{13}$. The full solution places the crossings at $1963.39$ and $2052.33$ nm, about $2$ nm deeper.

\section{Amplitudes from the transients}

After the return to $V_R$, traps well inside the depletion region emit without recapture, so their filling decays as $e^{-e_nt}$. Traps near $x_R$ also exchange electrons with the moving depletion edge. Subtracting neighbouring transients reduces that common response and leaves
\begin{equation}
 D_i(t)=W_i^2(t)-W_{i+1}^2(t)\simeq A_ie^{-e_nt}.
\end{equation}
The difference between the first and last pulses has the largest amplitude and is used to find $e_n$, from a straight-line fit to its logarithm weighted by the signal. With $g_k=e^{-e_nt_k}$, minimizing $\sum_k(D_{i,k}-A_ig_k)^2$ gives
\begin{equation}
 A_i=\frac{\sum_kD_{i,k}g_k}{\sum_kg_k^2}.
\end{equation}

The edge density needs a separate measurement. Immediately after the pulse, before appreciable emission, the width is read at $V_R+\delta V$ and at $V_R-\delta V$. The trap charge is the same in both, so $2\varepsilon\delta V/q=N_{\rm edge}(W_+^2-W_-^2)/2$, or
\begin{equation}
 N_{\rm edge}=\frac{4\varepsilon\,\delta V}{q(W_+^2-W_-^2)} .
\end{equation}

If each capacitance has independent relative noise $\eta$, then $W^2$ has error $2\eta W^2$ and a difference of two has $\sqrt2$ times that. The fit and Eq.~(\ref{eq:interval}) give
\begin{equation}
 \sigma_{N,i}\simeq\frac{N_{\rm edge}}{x_{i+1}^2-x_i^2}\,
 \frac{2\sqrt2\,\eta W_0^2}{\sqrt{\sum_kg_k^2}} .
 \label{eq:noise}
\end{equation}
This leaves out the smaller noise in $x_P$, $N_{\rm edge}$ and $e_n$. For equal steps $\Delta x$ the denominator is $2x\Delta x$, so the error grows toward the contact. Neighbouring amplitudes share one transient with opposite signs, and their errors are therefore anticorrelated.

\section{The general procedure}

\begin{enumerate}
\item For each pulse height, record $W_P$, the two bias-step widths and the transient $W(t)$ at $V_R$.
\item Fit $e_n$, set $n_1=e_n/c_n$ using a known $c_n$, and compute every $A_i$ and $N_{\rm edge}$, averaging the latter over the two pulses of an interval.
\item Start with $N_T=0$. Solve Eq.~(\ref{eq:cross}) for all $x_i$.
\item Compute $N_{T,i}$ from Eq.~(\ref{eq:interval}), assign it to the interval's midpoint and interpolate linearly. Outside the range of the midpoints, where Eq.~(\ref{eq:cross}) still needs a density, hold the nearest value.
\item Repeat steps 3 and 4 until $N_T$ stops changing. This simple iteration can fail when the trap density approaches $N_D$: an intermediate $N_T$ may then exceed $N_D$, and the logarithm in Eq.~(\ref{eq:cross}) is undefined. If the test profile of the next section is scaled to a peak of $0.49N_D$ or $0.66N_D$, the iteration converges, with rms errors of $2\%$ and $3\%$ of the peak; at $0.82N_D$ it fails in the second round.
\end{enumerate}

\section{Synthetic data}

The example is a PtSi contact on n-type silicon at $120$ K with $N_D=5\times10^{14}\ {\rm cm}^{-3}$ and a platinum-like trap. The data come from the Poisson--Boltzmann equation with thermally filled traps, linear-response capacitance, and emission and recapture at each depth. There are $26$ pulses from $0$ to $4.5$ V and $40$ readings per transient, with $\eta=2\times10^{-5}$.

For the lowest pulse, the two sides of Eq.~(\ref{eq:balance}) are $1.9991\times10^{20}$ and $1.9987\times10^{20}\ {\rm nm^2\,cm^{-3}}$. The fitted rate is $111.4\ {\rm s}^{-1}$ against a true $110.9\ {\rm s}^{-1}$. The iteration takes seven rounds. Part of the recovered profile, in $10^{13}\ {\rm cm}^{-3}$, is:

\begin{center}
\begin{tabular}{rrrrr}
$x$ (nm) & true & noise-free & noisy & $\sigma_N$\\
885 & 2.80 & 2.80 & 2.59 & 0.15\\
1452 & 4.51 & 4.62 & 4.63 & 0.09\\
2006 & 8.19 & 8.10 & 8.07 & 0.07\\
2537 & 3.66 & 3.64 & 3.72 & 0.05\\
3078 & 0.74 & 0.75 & 0.75 & 0.04
\end{tabular}
\end{center}

Relative to the true peak density, the noise-free error is $0.8\%$ rms and $1.4\%$ at most. This is the error of the method itself for this profile. With noise the figures are $1.3\%$ and $3.4\%$. Over $100$ noise draws, the median ratio of observed spread to Eq.~(\ref{eq:noise}) is $1.03$.

With the same noise-free data, a constant offset raises the rms error to $3.2\%$, and no offset raises it to $41\%$. Most of the gain thus comes from having an offset at all; its dependence on $N_T$ supplies the rest.

\section{Limits and failure}

\emph{Dilute traps.} When $N_T\ll N_D$, the offset is constant, $N_{\rm edge}\simeq N_D$ and $W_0\simeq W_\infty$. Since $C\propto1/W$, a small change obeys $d(W^2)\simeq-2W_\infty^2\,dC/C_\infty$, and
\begin{equation}
 N_{T,i}\simeq\frac{2N_DW_\infty^2}{x_{i+1}^2-x_i^2}\,\frac{C_{0,i+1}-C_{0,i}}{C_\infty}.
\end{equation}
At finite density, $dC/C_\infty=-W_\infty dW_0/W_0^2$. The linear expression then replaces $2W_0dW_0$ by $2W_\infty^3dW_0/W_0^2$, a factor $(W_\infty/W_0)^3$. For the lowest pulses, $(4178.6/4273.6)^3\simeq0.935$: the linear amplitude is $6.5\%$ too small.

\emph{Short pulses.} The crossing relaxes at rate $c_nn_1+e_n=2e_n$. At fixed potential, the departure from equilibrium there has shrunk after $50$ ms to $1.5\times10^{-5}$ of its initial value. On the shallow side the rate falls toward $e_n$, but the largest departure in $f$ is still only about $2\times10^{-4}$, so equilibrium filling is justified. If instead $e_nt_p\ll1$, initially empty traps fill as $f=1-e^{-c_nnt_p}$, and half filling occurs at $n=\ln2/(c_nt_p)$. This density replaces $n_1$ in the offset, as an approximation: the filling edge is now asymmetric, and in the case below the equivalent sharp step lies about $5$ nm shallower than the half-filling point. For uniform doping and $t_p=10\ \mu$s, the offset falls to $374$ nm. Using the long-pulse value would then misplace the profile by about $185$ nm.

\emph{Resolution and range.} Near the crossing $u'=\lambda/L^2$, so the filling follows $f\simeq1/(1+e^{-(x-x_P)/\ell})$ with $\ell=L^2/\lambda\simeq24$ nm. It rises from $10\%$ to $90\%$ over $2\ell\ln9\simeq105$ nm, and trap features of this width are already lowered and broadened, and narrower ones more so. The crossing must also stay many times $24$ nm short of $x_R=3618$ nm; otherwise recapture spoils the exponential decay.

\section{Relation to a real contact}

The barrier of $0.85$ eV, trap depth of $0.23$ eV and capture cross-section of $5\times10^{-15}\ {\rm cm}^2$ are rough typical values for this system. The buried peak is a chosen test shape, and its density, about $16\%$ of $N_D$, was made high so that nonlinear effects are visible. Of the neglected effects, donor freeze-out leaves $98.9\%$ of bulk donors ionized if only the donor ground state is counted; for phosphorus, the other $1s$ states lower this to about $97\%$. Just after the lowest pulse the largest field is $0.031$ MV/cm, and a weak-field estimate of phonon-assisted tunnelling raises the emission rate by a factor $1.07$ at the shallowest crossing for a tunnelling mass of $0.26\,m_e$ ($1.10$ for the transverse mass $0.19\,m_e$). Other tunnelling models can give a much larger factor, so in a real diode the field dependence of $e_n$ should be measured. Including the weak-field estimate in noise-free data changes the rms error from $0.8\%$ to $0.6\%$. The decrease is unexpected; a partial cancellation of errors is a conjecture, not a shown cause. Ideal thermionic leakage and hole emission are negligible here, but defect leakage in a real diode is not modelled. The method also assumes exactly known, uniform doping, an exactly known area $S$ and no stray capacitance. With $N_D$ held fixed, a $1\%$ error in $S$ moves the crossings of the example by $15$ to $37$ nm and raises the rms error from $0.8\%$ to about $2\%$. By Eq.~(\ref{eq:lambda}), with the logarithm included, a $5\%$ error in $N_D$ moves the crossing by about $13$ nm. The capture coefficient matters too: at fixed $e_n$, a factor of two in $c_n$ changes $n_1$ by the same factor and moves the crossing by about $17$ nm. These two shifts are for uniform doping; with the self-consistent offset of the example they are $13$ to $17$ nm and $16$ to $19$ nm. A second trap level would need its own occupation and crossing. The remaining values are in the numerical output.

\section*{Values computed for the example and the checks}
\begin{verbatim}
T = 120 K, kT = 10.341 meV, N_D = 5.0e+14 cm^-3
barrier 0.85 eV, trap depth 0.23 eV, sigma 5e-15 cm^2
N_C = 7.125e+18 cm^-3, v_th = 1.422e+07 cm/s, c_n = 7.108e-08 cm^3/s
n_1 = 1.560e+09 cm^-3, e_n = 110.9 1/s, Debye length = 115.6 nm
ln(N_D/n_1) = 12.677, V_bi = 0.751 V
offset, long pulse: formula 558.85, numeric 558.85 nm
offset without the -1 term: 582.28 nm
offset, 10 us pulse: formula 374.35, numeric 374.36 nm
readout 6.0 V, bias step +-0.25 V, 26 pulses 0 to 4.50 V
40 readings per transient, spacing 0.902 ms, noise 2e-05
steady readout: W = 4178.6 nm, crossing x_R = 3618.3 nm
W0 after lowest pulse 4273.6 nm, after highest 4182.4 nm
moment balance: traps 1.9991e+20, edge 1.9987e+20 nm^2 cm^-3
fitted emission rate 111.38 1/s, offset rounds 7
one interval: V_P = 1.653 and 1.833 V
  W_P = 2551.36 and 2635.57 nm
  x_P = 1960.98 and 2050.22 nm
  x_P from full solution = 1963.39 and 2052.33 nm
  A = 58310 nm^2, N_edge = 4.9755e+14 cm^-3
  N_T = 8.104e+13, true 8.193e+13 cm^-3
x (nm) | N_T true, noise-free, noisy, standard error (1e13 cm^-3)
  885.0 |  2.801  2.804  2.592  0.146
 1167.2 |  2.974  3.027  2.908  0.110
 1451.6 |  4.507  4.623  4.627  0.088
 1733.1 |  7.053  7.102  7.171  0.075
 2005.6 |  8.193  8.104  8.071  0.066
 2271.0 |  6.552  6.465  6.544  0.059
 2536.6 |  3.663  3.644  3.723  0.052
 2805.8 |  1.594  1.605  1.600  0.046
 3078.2 |  0.740  0.745  0.754  0.041
true peak density 8.207e+13 cm^-3; errors below in % of it
noise-free: rms 0.79, largest 1.41 %
noisy: rms 1.27, largest 3.38 %
constant offset: rms 3.24 %; no offset: rms 40.9 %
peak found at 2006 nm; without offset 2593 nm
noise spread / predicted standard error, median of 100 draws: 1.029
linear capacitance formula / W^2 form, lowest pulses: 0.935
largest field 0.0314 MV/cm
field-enhanced emission at 837 nm: factor 1.071 (rough)
  with it in the data: rms 0.58, largest 1.11 %
ionized donor fraction in the bulk 0.9893
tunnelling energy E00 = 0.238 meV, leakage 3.2e-30 A/cm^2
hole/electron emission, equal prefactors: 1.1e-29
unfilled remainder at crossing after 50 ms pulse: 1.5e-05
\end{verbatim}
